# Inverse participation ratio of an exponentially localised state in two dimensions: test program

```python
"""Inverse participation ratio (IPR) of a two-dimensional localised state.

Result under test: psi(r) = A exp(-r/xi) on the infinite plane has
    A^2 = 2/(pi xi^2)   and   IPR = integral |psi|^4 d^2r = 1/(2 pi xi^2).
xi  : decay length of the amplitude (nm)
IPR : inverse area (nm^-2); 1/IPR is the participation area
The example is a trap state in a monolayer channel, rough MoS2-like values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0, j1, k0, k1


def ipr_formula(xi):
    return 1 / (2 * np.pi * xi**2)


def cartesian_integrals(profile, half_x, half_y, step):
    """Integrals of profile^2 and profile^4 over a rectangle, midpoint sums."""
    nx, ny = int(round(half_x / step)), int(round(half_y / step))
    x = (np.arange(-nx, nx) + 0.5) * step
    y = (np.arange(-ny, ny) + 0.5) * step
    density = profile(x[:, None], y[None, :])**2
    return density.sum() * step**2, (density**2).sum() * step**2


def radial_ipr(profile, core, outer):
    """IPR of an unnormalised circular profile by radial quadrature."""
    def moment(power):
        def integrand(r):
            return 2 * np.pi * r * profile(r)**power
        return (quad(integrand, 0, core, limit=200)[0]
                + quad(integrand, core, outer, limit=200)[0])
    return moment(4) / moment(2)**2


# Main result against direct two-dimensional sums
for length in (0.7, 2.0, 5.0):
    norm, fourth = cartesian_integrals(
        lambda x, y: np.exp(-np.hypot(x, y) / length),
        12 * length, 12 * length, length / 40)
    assert abs(1 / norm / (2 / (np.pi * length**2)) - 1) < 1e-3
    assert abs(fourth / norm**2 / ipr_formula(length) - 1) < 1e-3

# Example inputs (rough typical values)
xi = 2.0                 # nm
lattice_constant = 0.32  # nm
mass_ratio = 0.5         # effective mass / electron mass
trap_density = 1e12      # cm^-2
temperature = 20.0       # K
room_temperature = 300.0  # K
bias = 0.1               # V
channel_length = 1000.0  # nm
well_radius = 1.0        # nm

amplitude_squared = 2 / (np.pi * xi**2)
ipr = ipr_formula(xi)
area = 1 / ipr
cell_area = np.sqrt(3) / 2 * lattice_constant**2
coverage = trap_density * 1e-14 * area

# Convention in which the density, not the amplitude, decays as exp(-r/xi)
norm, fourth = cartesian_integrals(
    lambda x, y: np.exp(-np.hypot(x, y) / (2 * xi)), 24 * xi, 24 * xi, 0.1)
ipr_density_convention = fourth / norm**2
assert abs(ipr_density_convention * 8 * np.pi * xi**2 - 1) < 1e-3


# Probability outside a circle
def outside(radius):
    return (1 + 2 * radius / xi) * np.exp(-2 * radius / xi)


disc_radius = np.sqrt(2) * xi
for radius in (xi, disc_radius, 5.0):
    numeric = quad(lambda r: 2 * np.pi * r * amplitude_squared
                   * np.exp(-2 * r / xi), radius, 30 * xi)[0]
    assert abs(numeric - outside(radius)) < 1e-7

# Core shape: circular well whose bound state has the same tail length xi
kinetic = const.hbar**2 / (2 * mass_ratio * const.m_e) / const.e * 1e18
binding = kinetic / xi**2  # eV
tail_slope = k1(well_radius / xi) / (xi * k0(well_radius / xi))
k_inside = brentq(lambda k: k * j1(k * well_radius)
                  - tail_slope * j0(k * well_radius), 1e-6, 2.4 / well_radius)
well_depth = kinetic * (k_inside**2 + 1 / xi**2)


def well_profile(r):
    if r < well_radius:
        return j0(k_inside * r) / j0(k_inside * well_radius)
    return k0(r / xi) / k0(well_radius / xi)


ipr_well = radial_ipr(well_profile, well_radius, 20 * xi)
ipr_point = radial_ipr(lambda r: k0(r / xi), well_radius, 20 * xi)

# Independent check of the well state: radial finite differences
step = 0.01
points = 4000
r_mid = (np.arange(points) + 0.5) * step
r_face = np.arange(1, points) * step
diagonal = 2 * kinetic / step**2 - well_depth * (r_mid < well_radius)
off_diagonal = -kinetic * r_face / (step**2 * np.sqrt(r_mid[:-1] * r_mid[1:]))
energies, vectors = eigh_tridiagonal(diagonal, off_diagonal,
                                     select='i', select_range=(0, 0))
ground = vectors[:, 0] / np.linalg.norm(vectors[:, 0])
ipr_grid = np.sum(ground**4 / (2 * np.pi * r_mid * step))
assert abs(energies[0] / (-binding) - 1) < 2e-3
assert abs(ipr_grid / ipr_well - 1) < 2e-3
assert ipr_point > ipr_well > ipr


# Resonance of two equal traps
def pair_ipr(distance, sign):
    def profile(x, y):
        return (np.exp(-np.hypot(x - distance / 2, y) / xi)
                + sign * np.exp(-np.hypot(x + distance / 2, y) / xi))
    norm, fourth = cartesian_integrals(profile, distance / 2 + 10 * xi,
                                       10 * xi, 0.05)
    return fourth / norm**2


spacing = 1 / np.sqrt(trap_density * 1e-14)
pair_even = pair_ipr(spacing, 1) / ipr
pair_odd = pair_ipr(spacing, -1) / ipr
assert abs(pair_ipr(20 * xi, 1) / ipr - 0.5) < 2e-3
assert pair_even < 0.5 < pair_odd < 1

# Triangular lattice: discreteness and equal mixing of two same-spin valleys
# (with opposite spins the density is not modulated and the ratio is 1)
i, j = np.meshgrid(np.arange(-120, 121), np.arange(-120, 121))
site_r = lattice_constant * np.sqrt(i**2 + i * j + j**2)
weight = np.exp(-2 * site_r / xi)
lattice_sum = np.sum(weight**2) / np.sum(weight)**2
lattice_ratio = lattice_sum / (cell_area * ipr)
assert abs(lattice_ratio - 1) < 0.01
mixed = weight * np.cos(2 * np.pi * (2 * i + j) / 3)**2
valley_ratio = np.sum(mixed**2) / np.sum(mixed)**2 / lattice_sum
# the limit 3/2 holds for xi >> lattice constant; a few per cent remain here
assert abs(valley_ratio - 1.5) < 0.06

# Temperature and channel field
boltzmann = const.k / const.e
thermal = boltzmann * temperature
thermal_room = boltzmann * room_temperature
field = bias / channel_length  # V/nm
field_drop = field * xi        # eV for one elementary charge

print(f"decay length xi = {xi:.2f} nm")
print(f"lattice constant = {lattice_constant:.2f} nm")
print(f"effective mass = {mass_ratio:.2f} electron masses")
print(f"trap density = {trap_density:.1e} cm^-2")
print(f"A^2 (density at centre) = {amplitude_squared:.4f} nm^-2")
print(f"IPR = {ipr:.5f} nm^-2")
print(f"IPR converted = {ipr * 1e14:.3e} cm^-2")
print(f"participation area = {area:.2f} nm^2")
print(f"radius of disc of that area = {disc_radius:.3f} nm")
print(f"probability inside that disc = {1 - outside(disc_radius):.3f}")
print(f"unit cell area = {cell_area:.4f} nm^2")
print(f"unit cells in participation area = {area / cell_area:.0f}")
print(f"trap density times participation area = {coverage:.3f}")
print(f"IPR if density decays as exp(-r/xi) = "
      f"{ipr_density_convention:.5f} nm^-2")
print(f"well radius = {well_radius:.2f} nm")
print(f"well inner wavenumber k = {k_inside:.3f} nm^-1")
print(f"well depth = {well_depth:.4f} eV")
print(f"binding energy = {binding:.5f} eV")
print(f"IPR of well state = {ipr_well:.4f} nm^-2")
print(f"IPR ratio, well state / exponential = {ipr_well / ipr:.2f}")
print(f"IPR ratio, point trap / exponential = {ipr_point / ipr:.2f}")
print(f"trap spacing in a square array = {spacing:.1f} nm")
print(f"probability beyond half spacing = {outside(spacing / 2):.4f}")
print(f"IPR ratio, resonant pair in phase = {pair_even:.3f}")
print(f"IPR ratio, resonant pair out of phase = {pair_odd:.3f}")
print(f"lattice sum of squared probabilities = {lattice_sum:.6f}")
print(f"lattice sum / (cell area * IPR) = {lattice_ratio:.4f}")
print(f"lattice sum ratio, same-spin valleys mixed / single = {valley_ratio:.3f}")
print(f"temperature of use = {temperature:.0f} K")
print(f"kT at temperature of use = {thermal:.5f} eV")
print(f"exp(-binding/kT) at temperature of use = "
      f"{np.exp(-binding / thermal):.2e}")
print(f"kT / binding at {room_temperature:.0f} K = "
      f"{thermal_room / binding:.2f}")
print(f"bias = {bias:.2f} V, channel length = {channel_length:.0f} nm")
print(f"channel field = {field * 10:.1e} MV/cm")
print(f"field energy drop over xi = {field_drop:.5f} eV")
print(f"field energy drop / binding = {field_drop / binding:.4f}")
print("OK")
```

It prints:

```
decay length xi = 2.00 nm
lattice constant = 0.32 nm
effective mass = 0.50 electron masses
trap density = 1.0e+12 cm^-2
A^2 (density at centre) = 0.1592 nm^-2
IPR = 0.03979 nm^-2
IPR converted = 3.979e+12 cm^-2
participation area = 25.13 nm^2
radius of disc of that area = 2.828 nm
probability inside that disc = 0.774
unit cell area = 0.0887 nm^2
unit cells in participation area = 283
trap density times participation area = 0.251
IPR if density decays as exp(-r/xi) = 0.00995 nm^-2
well radius = 1.00 nm
well inner wavenumber k = 1.203 nm^-1
well depth = 0.1293 eV
binding energy = 0.01905 eV
IPR of well state = 0.0752 nm^-2
IPR ratio, well state / exponential = 1.89
IPR ratio, point trap / exponential = 4.21
trap spacing in a square array = 10.0 nm
probability beyond half spacing = 0.0404
IPR ratio, resonant pair in phase = 0.465
IPR ratio, resonant pair out of phase = 0.544
lattice sum of squared probabilities = 0.003548
lattice sum / (cell area * IPR) = 1.0056
lattice sum ratio, same-spin valleys mixed / single = 1.532
temperature of use = 20 K
kT at temperature of use = 0.00172 eV
exp(-binding/kT) at temperature of use = 1.58e-05
kT / binding at 300 K = 1.36
bias = 0.10 V, channel length = 1000 nm
channel field = 1.0e-03 MV/cm
field energy drop over xi = 0.00020 eV
field energy drop / binding = 0.0105
OK
```
